\section*{Stability of a relaxing step train with logarithmic attraction}

\section*{The question}

A vicinal crystal surface carries $N\ge 3$ straight, parallel steps of the same sign at positions $x_n$, with spacings $l_n=x_{n+1}-x_n>0$. The energy per unit step length is
\begin{equation}
E=\sum_{n=1}^{N}U(l_n),\qquad U(l)=A\ln l+\frac{B}{l^2},\qquad A,B>0 .
\end{equation}
The train is periodic, so $\sum_n l_n=Nl$ is fixed; the miscut of the surface sets the mean spacing $l$. There is no deposition, no evaporation flux and no electric current: the steps move so as to lower $E$. The algebra is in atomic units, with $l$ in the logarithm measured in bohr. Another unit of length adds a constant to $U$ and changes no force. Numerical values are in eV and \AA.

\section*{Part (a): energy of a small disturbance}

\textit{Displace the steps of the equal train by small amounts $u_n$. Show that the equal train ceases to be a local minimum of $E$ when $l$ exceeds $\sqrt{6B/A}$.}

\textbf{Answer.} With $x_n=nl+u_n$, the spacings are $l_n=l+d_n$, where $d_n=u_{n+1}-u_n$. To second order,
\begin{equation}
E=NU(l)+U'(l)\sum_n d_n+\tfrac12U''(l)\sum_n d_n^2 .
\end{equation}
The linear term vanishes because $\sum_n d_n=0$ on a ring. A net force between neighbours therefore does not by itself destabilize the train: the pulls from the two sides cancel. The curvature decides. Differentiating twice,
\begin{equation}
U'=\frac Al-\frac{2B}{l^3},\qquad
U''=-\frac{A}{l^2}+\frac{6B}{l^4}=\frac{A}{l^4}\left(\frac{6B}{A}-l^2\right).
\end{equation}
Hence $U''$ changes sign at
\begin{equation}
l_c=\sqrt{\frac{6B}{A}} .
\end{equation}
For $l<l_c$ every small uneven displacement raises $E$. For $l>l_c$ every one lowers it. Physically, a step displaced towards one neighbour feels a stronger repulsion from it, but also a stronger attraction. The gradient of the repulsive force falls as $l^{-4}$ and that of the attractive force as $l^{-2}$, so attraction wins at wide spacing.

\section*{Part (b): motion of the steps}

\textit{Find the growth rates when steps exchange atoms (i) with a reservoir and (ii) with neighbouring steps across the terraces. Does the threshold depend on the kinetics?}

\textbf{Answer.} Let $\mu_n=\partial E/\partial x_n$. It is proportional to the excess chemical potential of step $n$, since advancing a step adds atoms in proportion to the distance moved. Only $l_{n-1}$ and $l_n$ contain $x_n$, so
\begin{equation}
\mu_n=U'(l_{n-1})-U'(l_n)\simeq U''(l)\,(2u_n-u_{n+1}-u_{n-1}).
\end{equation}
For $u_n\propto e^{iqn}$, with $q=2\pi j/N$, this gives
\begin{equation}
\mu_n=U''(l)\,w\,u_n,\qquad w=2(1-\cos q)\ge0 .
\end{equation}

(i) Exchange with a reservoir means $\dot x_n=-\Gamma\mu_n$ with $\Gamma>0$. The growth rate is
\begin{equation}
s(q)=-\Gamma\,U''(l)\,w .
\end{equation}

(ii) Let terrace $n$ have conductance $k(l_n)>0$, with the constant that converts atoms to step advance absorbed in $k$. Atoms flow from high to low $\mu$, so
\begin{equation}
\dot x_n=k(l_n)(\mu_{n+1}-\mu_n)-k(l_{n-1})(\mu_n-\mu_{n-1}).
\end{equation}
Each $\mu_n$ is already of first order in $u$, so $k$ may be evaluated at $l$; its slope enters at second order. The second difference multiplies $\mu_n$ by $-w$, and
\begin{equation}
s(q)=-k(l)\,U''(l)\,w^2 .
\end{equation}

In both cases all modes with $q\neq0$ decay for $l<l_c$ and grow for $l>l_c$. The factor $w$ is largest at $q=\pi$, where steps pair up (for even $N$); this is the fastest-growing mode.

More generally, let $\dot u=-MHu$, where $H$ is the matrix of second derivatives of $E$ and $M$ is a symmetric, positive definite mobility. Setting $u=M^{1/2}v$ gives
\begin{equation}
\dot v=-M^{1/2}HM^{1/2}v .
\end{equation}
This matrix is symmetric, and its quadratic form is
\begin{equation}
v^{T}M^{1/2}HM^{1/2}v=u^{T}Hu=U''(l)\sum_n d_n^2 .
\end{equation}
If $U''>0$ the form is never negative and nothing grows. If $U''<0$ it is negative for all displacements except a rigid shift, and $N-1$ modes grow. The mobility changes the rates and the shapes of the modes, but not the threshold. In case (ii) $M$ is only semidefinite, because equal $\mu_n$ drive no flow; the explicit rate found above covers that case.

\section*{Part (c): at the threshold}

\textit{Is the equal train a local minimum at $l=l_c$?}

\textbf{Answer.} The quadratic term is zero there, so the cubic term is needed:
\begin{equation}
U'''(l_c)=\frac{2A}{l_c^3}-\frac{24B}{l_c^5}
=\frac{1}{l_c^3}\left(2A-\frac{24B}{6B/A}\right)=-\frac{2A}{l_c^3}.
\end{equation}
Widen one terrace by $2\delta$ and narrow two others by $\delta$, with $\delta>0$. The total length is kept, and the cubes of the changes add up to $8\delta^3-2\delta^3=6\delta^3$. Therefore
\begin{equation}
\Delta E=\frac{U'''(l_c)}{6}\,6\delta^3=-\frac{2A\delta^3}{l_c^3}<0
\end{equation}
to leading order. The equal train is not a minimum at $l_c$. The favoured disturbance opens one wide terrace and closes up others, which is the start of a bunch.

\section*{Part (d): small and large disturbances}

\textit{For which spacings is the equal train the state of lowest energy, and what form do other minima take?}

\textbf{Answer.} $U'$ vanishes at $l_0=\sqrt{2B/A}=l_c/\sqrt3$, the minimum of $U$. Take first $l\le l_0$, and let $T(y)=U(l)+U'(l)(y-l)$ be the tangent at $l$, whose slope is not positive. For $y\le l_c$ the function $U$ is convex, so $U(y)\ge T(y)$. For $y>l_c$,
\begin{equation}
T(y)\le T(l_0)\le U(l_0)\le U(y).
\end{equation}
The tangent thus lies nowhere above $U$. Summing over the spacings, $\sum_nU(l_n)\ge\sum_nT(l_n)=NU(l)$: the equal train has the lowest energy.

Now take $l>l_0$. Put $N-1$ spacings at $l_0$ and let the last be $L=Nl-(N-1)l_0$. Relative to the equal train,
\begin{equation}
\Delta E=-N\,[U(l)-U(l_0)]+[U(L)-U(l_0)] .
\end{equation}
The gain grows in proportion to $N$, while the cost of the wide terrace grows as $A\ln N$. A long enough train therefore has a bunched state of lower energy. For $l_0<l<l_c$ such a train is metastable: small disturbances decay, but a sufficiently large one can lead to a bunch.

At any stationary state all $U'(l_n)$ are equal, since $\mu_n=0$. Suppose two spacings $a$ and $b$ both exceed $l_c$. Moving a length $\eta$ from one to the other changes $E$ by $\tfrac12\eta^2[U''(a)+U''(b)]<0$, so the state is not a minimum. At a minimum at most one terrace is wider than $l_c$. The others lie where $U'$ increases with $l$, so equal $U'$ makes them equally wide.

\section*{Part (e): interactions beyond nearest neighbours}

\textit{Suppose that every pair of steps in an infinite train interacts through the same $U$. What becomes of the threshold?}

\textbf{Answer.} The $m$th neighbour lies at $ml$. The linear terms again cancel, and $U''(l)w$ is replaced by
\begin{equation}
K(q)=\sum_{m=1}^{\infty}U''(ml)\,2(1-\cos mq)
=-\frac{A}{l^2}S_2+\frac{6B}{l^4}S_4,\quad
S_r=\sum_{m=1}^{\infty}\frac{2(1-\cos mq)}{m^r}.
\end{equation}
Let $p=q(2\pi-q)$ for $0\le q\le2\pi$. Two integrations by parts give the cosine coefficients of $p$ as
\begin{equation}
\frac1\pi\int_0^{2\pi}p\cos mq\,dq=\frac{1}{\pi m^2}\Big[(2\pi-2q)\cos mq\Big]_0^{2\pi}=-\frac4{m^2},
\end{equation}
and the mean of $p$ is $2\pi^2/3$. So $p=2\pi^2/3-4\sum_m\cos(mq)/m^2$. Since $p(0)=0$, also $p=4\sum_m(1-\cos mq)/m^2$, and $S_2=p/2$. Next,
\begin{equation}
S_4''(q)=\sum_m\frac{2\cos mq}{m^2}=\frac{\pi^2}{3}-\frac p2,\qquad S_4(0)=S_4'(0)=0 .
\end{equation}
Integrating twice,
\begin{equation}
S_4=\frac{\pi^2q^2}{6}-\frac{\pi q^3}{6}+\frac{q^4}{24}=\frac{p^2}{24},
\qquad
K=-\frac{Ap}{2l^2}+\frac{Bp^2}{4l^4}.
\end{equation}
Thus $K<0$ whenever $0<p<2Al^2/B$. As $p\to0$ for long waves, the infinite train is unstable at every spacing. The pairing mode has the largest value, $p=\pi^2$, and turns unstable last, at $l=\pi\sqrt{B/(2A)}$. The threshold $\sqrt{6B/A}$ thus belongs to the nearest-neighbour model; the long-range logarithm removes the stable range.

\section*{Part (f): a strained film on silicon}

\textit{A layer of height $h$ ends at each step of a film with misfit strain $\varepsilon$, Young modulus $Y$ and Poisson ratio $\nu$. Film and substrate have the same isotropic elastic constants. Derive $A$, and evaluate the model for $Y=1.00$~eV/\AA$^3$ (160~GPa), $\nu=0.25$, $\varepsilon=0.01$, $h=3.1$~\AA\ and $B=0.40$~eV\,\AA. Estimate the effect of thermal wandering at $900$~K for a step stiffness $\beta=0.030$~eV/\AA.}

\textbf{Answer.} Equal in-plane strains and a free surface give $\varepsilon=(1-\nu)\sigma/Y$. The layer ending at a step leaves its stress unbalanced, which acts as a tangential line force
\begin{equation}
F=h\sigma=\frac{hY\varepsilon}{1-\nu}=0.0413\ \text{eV/\AA}^2 .
\end{equation}
In polar coordinates about this line, with $\theta$ measured from the force direction, the half-space stress is purely radial, $\sigma_{rr}=-2F\cos\theta/(\pi r)$. It satisfies equilibrium, because $r\sigma_{rr}$ does not depend on $r$, and compatibility, because $\cos\theta/r$ is harmonic. It leaves the surface free, and it balances the load:
\begin{equation}
\int_0^\pi\sigma_{rr}\cos\theta\,r\,d\theta=-F .
\end{equation}
With no strain along the step, the surface strain at distance $l$ ahead of the force is
\begin{equation}
\frac{du}{dl}=\frac{1-\nu^2}{Y}\,\sigma_{rr}=-\frac{2(1-\nu^2)F}{\pi Yl}.
\end{equation}
For two equal forces the cross term in the elastic energy is $+Fu(l)$, and that in the potential of the loads is $-2Fu(l)$. The interaction energy is therefore $-Fu(l)$. Its derivative is $A/l$, an attraction, with
\begin{equation}
A=\frac{2(1-\nu^2)F^2}{\pi Y}=\frac{2(1+\nu)Y\varepsilon^2h^2}{\pi(1-\nu)}
=\frac{2(1.25)(1.00)(0.01)^2(3.1)^2}{\pi(0.75)}
=1.02\times10^{-3}\ \text{eV/\AA}.
\end{equation}
The two lengths follow:
\begin{equation}
l_c=\sqrt{\frac{6(0.40)}{1.02\times10^{-3}}}=48.5\ \text{\AA}=4.85\ \text{nm},\qquad
l_0=28.0\ \text{\AA}=2.80\ \text{nm}.
\end{equation}
The miscut at threshold is $\arctan(h/l_c)=3.7^\circ$; in this model a smaller miscut is unstable. With the other parameters fixed, $l_c\propto1/|\varepsilon|$, so an unstrained film has no such instability.

At $l=40$~\AA, $U''=3.0\times10^{-7}$~eV/\AA$^3$ and small disturbances decay, yet a bunch has lower energy once the train has 13 steps. At $l=60$~\AA, $U''=-9.8\times10^{-8}$~eV/\AA$^3$, and with reservoir exchange the pairing mode grows at the rate $-4U''\Gamma=3.9\times10^{-7}\,\Gamma$ (with $\Gamma$ multiplying eV/\AA$^3$). Integrating the full equations for eight steps from slightly disturbed 60~\AA\ spacings ends with seven spacings of 29.7~\AA\ and one terrace of 272~\AA. The same values solve $U'(l_{\rm narrow})=U'(l_{\rm wide})$. The bunch is a little looser than $l_0$ because the attraction across the wide terrace pulls on its edges.

For thermal wandering, consider one step between straight neighbours a distance $2l$ apart. A path $x(y)$ has weight $\exp[-(\beta/2kT)\int(dx/dy)^2dy]$. Summing over paths gives a diffusion equation in $y$ with diffusion constant $kT/(2\beta)$ and absorbing walls. Its slowest mode, $\sin(\pi x/2l)$, decays at the rate $(kT/2\beta)(\pi/2l)^2$. Multiplying by $kT$ gives the free energy per unit length,
\begin{equation}
f=\frac{(\pi kT)^2}{8\beta l^2},\qquad
\frac{(\pi\times0.0776)^2}{8\times0.030}=0.25\ \text{eV\,\AA}.
\end{equation}
This is 0.62 of $B$. Adding it to $B$ moves $l_c$ to about 62~\AA, enough to put the 60~\AA\ train just on the stable side. This is a low estimate of the shift: the walls act only on contact, whereas the repulsion between real steps confines the wandering step more tightly. If the step wanders in the potential $U(l+x)+U(l-x)$ instead of between hard walls, the free energy per step stays convex in $l$ up to about 71~\AA, so in the nearest-neighbour model the 60~\AA\ train is then stable by a clear margin. The estimate also holds the neighbours straight, and it must not be added if the chosen $B$ already includes wandering.

The parameters are rough values for a silicon-rich silicon--germanium film, with roughly a quarter germanium, on vicinal silicon (111). $B$ and $\beta$ are the least certain. A modulus 20\% lower or higher, a rough allowance for anisotropy and uncertainty, gives $l_c=54$ or $44$~\AA. Of the effects estimated here, the interaction with distant steps matters most, because it removes the stable range altogether. By part (e), with thermal wandering left out, an infinite train at 40~\AA\ is unstable to waves longer than 3.4 steps, and at 25~\AA\ to waves longer than 11.3 steps; the pairing mode turns unstable at 44~\AA. The $3.7^\circ$ miscut is therefore no safe design limit for a real film. Misfit dislocations would reduce the strain and weaken the attraction. The model is also a continuum one, yet $l_0$ and the spacing within the bunch are only slightly larger than the width of a $7\times7$ cell of silicon (111), 23~\AA\ across the steps. On a reconstructed surface terrace widths are tied to the cell, so these short spacings are rough. Surface reconstruction, bending of the steps, growth and current-driven drift of adatoms lie outside the model and can bring instabilities of their own. The numerical output lists the values used here, apart from the 71~\AA\ wandering threshold and the cell width.

\section*{Table of computed values}
\begin{verbatim}
Young modulus (rough): 1.00 eV/A^3 = 160 GPa
Poisson ratio (rough): 0.25
misfit strain: 1.0 percent
step height (rough): 3.1 A
repulsion B (rough): 0.40 eV A
temperature: 900 K, kT = 0.0776 eV
step stiffness (rough): 0.030 eV/A
film stress: 0.01333 eV/A^3
line force at a step: 0.04133 eV/A^2
log strength A: 1.0197e-03 eV/A
energy minimum l_0: 28.01 A = 2.80 nm
threshold l_c = sqrt(6B/A): 48.52 A = 4.85 nm
threshold from ring Hessian: 48.52 A
miscut at l_c: 3.66 degrees
U'' at 40 A: 3.002e-07 eV/A^3
  pairing-mode rate / Gamma: -1.201e-06 eV/A^3
U'' at 60 A: -9.805e-08 eV/A^3
  pairing-mode rate / Gamma: 3.922e-07 eV/A^3
largest relative error of linear rates: 4.4e-08
long run: 8 steps, mean spacing 60 A
  final narrow spacing (mean): 29.65 A
  final wide terrace: 272.4 A
  narrow spacing from force balance: 29.65 A
  wide terrace from force balance: 272.4 A
  energy drop of the ring: 1.187e-03 eV/A
at l_c, delta = 0.05 A: energy change -2.220e-12 eV/A
fewest steps for a lower-energy bunch at 40 A: 13
All pairs interacting:
  at 25 A unstable beyond 11.3 steps per wave
  at 40 A unstable beyond 3.4 steps per wave
  pairing-mode threshold: 44.00 A
thermal wandering coefficient: 0.247 eV A
  its ratio to B: 0.62
  l_c with it added to B: 61.7 A
l_c with modulus 20 percent lower: 54.2 A
l_c with modulus 20 percent higher: 44.3 A
\end{verbatim}
